# A Thermogravimetric Onset Is Not an Intrinsic Decomposition Temperature: verification in Python

```python
# Result under test: the mass-loss onset of a volatile liquid in a linear
# temperature ramp is set by evaporation, ramp rate and pan geometry; it is
# not an intrinsic decomposition temperature.
# Symbols: T temperature (K), beta ramp rate (K/s), n0 initial amount (mol),
# g = evaporating area / stagnant gas gap (m), F = diffusive flux times gap
# (mol/m/s), k = first-order decomposition constant (1/s), u = p/P,
# r = involatile mass fraction left by decomposition.
# T5 = temperature at 5 % mass loss. All material parameters are model values.
import numpy as np
from scipy.constants import R
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq
from scipy.special import exp1

M, H, TB, P = 0.400, 70e3, 600.0, 1e5
D300, EA, AD, RES = 5e-6, 150e3, 1e13, 0.4
T0, TMAX = 300.0, 599.0
AREA_OPEN, GAP_OPEN = 20e-6, 2e-3
AREA_DEEP, GAP_DEEP = 5e-6, 10e-3
G_OPEN, G_DEEP = AREA_OPEN / GAP_OPEN, AREA_DEEP / GAP_DEEP


def vapour_ratio(T):
    return np.exp(-H / R * (1 / T - 1 / TB))


def flux_gap(T):
    diff = D300 * (T / 300.0) ** 1.75
    return diff * P / (R * T) * -np.log1p(-vapour_ratio(T))


def rate_constant(T):
    return AD * np.exp(-EA / (R * T))


class Run:
    """Direct integration of the two competing loss processes."""

    def __init__(self, mg=10.0, kmin=10.0, g=G_OPEN, decomposes=True):
        self.beta, self.n0, self.g = kmin / 60, mg * 1e-6 / M, g

        def rhs(T, s):
            evap = g * flux_gap(T) / (self.beta * self.n0)
            dec = rate_constant(T) * s[0] / self.beta if decomposes else 0.0
            return [-evap - dec, dec]

        def empty(T, s):
            return s[0]
        empty.terminal, empty.direction = True, -1
        sol = solve_ivp(rhs, (T0, TMAX), [1.0, 0.0], method="DOP853",
                        rtol=1e-9, atol=1e-12, max_step=2.0,
                        events=empty, dense_output=True)
        assert sol.success
        self.sol, self.end = sol.sol, sol.t[-1]
        self.exhausted = sol.status == 1
        self.decomposed = sol.y[1, -1]

    def loss(self, T):
        s = self.sol(T)
        return 1 - s[0] - RES * s[1]

    def at_loss(self, x=0.05):
        return brentq(lambda T: self.loss(T) - x, T0, self.end)

    def tangent(self):
        T = np.linspace(T0, self.end, 20001)
        x = self.loss(T)
        slope = np.gradient(x, T, edge_order=2)
        i = np.argmax(slope)
        return T[i] - x[i] / slope[i]


# Diffusion flux: shooting solution of the steady convection-diffusion law
u_test = vapour_ratio(550.0)


def mouth_fraction(q):
    s = solve_ivp(lambda z, y: -q * (1 - y), (0, 1), [u_test],
                  rtol=1e-10, atol=1e-12)
    return s.y[0, -1]


q_shoot = brentq(mouth_fraction, 0.01, 2.0)
c_diff = D300 * (550.0 / 300) ** 1.75 * P / (R * 550.0)
assert abs(q_shoot * c_diff / flux_gap(550.0) - 1) < 1e-6

# Evaporation without decomposition
ref = Run()
evap = Run(decomposes=False)
t5_ref, t5_evap = ref.at_loss(), evap.at_loss()
assert evap.exhausted and evap.end < TB
assert abs(evap.loss(evap.end) - 1) < 1e-7
assert abs(t5_ref - t5_evap) < 0.1


def evaporated(T, run):
    return run.g / (run.beta * run.n0) * quad(
        flux_gap, T0, T, epsabs=1e-15, epsrel=1e-9, limit=200)[0]


assert abs(evaporated(t5_evap, evap) - 0.05) < 1e-6
ev2, ev20 = [Run(kmin=b, decomposes=False) for b in (2, 20)]
te2, te20 = ev2.at_loss(), ev20.at_loss()
inv_formula = R * np.log(10) / (H + 2.75 * R * np.sqrt(te2 * te20))
assert abs((1 / te2 - 1 / te20) / inv_formula - 1) < 0.03
# equal change of the group beta*n0/g by three different routes
group = [Run(mg=20, decomposes=False).at_loss(),
         Run(g=G_OPEN / 2, decomposes=False).at_loss(), te20]
assert max(group) - min(group) < 1e-4
for run in (ev2, ev20):
    formula = run.end - run.beta * run.n0 / (run.g * flux_gap(run.end))
    assert abs(run.tangent() - formula) < 0.1

# Apparent activation energy obtained from evaporation alone
pair = []
for b in (9.0, 11.0):
    run = Run(kmin=b, decomposes=False)
    T = run.at_loss()
    slope = (run.loss(T + 0.05) - run.loss(T - 0.05)) / 0.1
    pair.append((T, run.beta * slope))
(ta, ra), (tb, rb) = pair
e_app = -R * np.log(rb / ra) / (1 / tb - 1 / ta)
tm = (ta + tb) / 2
um = vapour_ratio(tm)
e_formula = H * um / ((1 - um) * -np.log1p(-um)) + 0.75 * R * tm
assert abs(e_app / e_formula - 1) < 0.005


# Decomposition without evaporation
def k_integral(T):
    a = EA / R

    def prim(t):
        return t * np.exp(-a / t) - a * exp1(a / t)
    return AD * (prim(T) - prim(T0))


dec2, dec10, dec20 = [Run(kmin=b, g=0.0) for b in (2, 10, 20)]
td2, td10, td20 = [d.at_loss() for d in (dec2, dec10, dec20)]
alpha5 = 0.05 / (1 - RES)
assert abs(k_integral(td10) / dec10.beta + np.log(1 - alpha5)) < 1e-6
inv_formula = R * np.log(10) / (EA + 2 * R * np.sqrt(td2 * td20))
assert abs((1 / td2 - 1 / td20) / inv_formula - 1) < 0.01
for run in (dec2, dec20):
    b = run.beta
    tp = brentq(lambda T: rate_constant(T) - EA * b / (R * T * T), 400, 598)
    left = np.exp(-k_integral(tp) / b)
    formula = tp - (1 - left) * b / (rate_constant(tp) * left)
    assert abs(run.tangent() - formula) < 0.1

# Mass test: volatile compound against one with 1000 times less evaporation
m2, m20 = Run(mg=2), Run(mg=20)
shift_vol = m20.at_loss() - m2.at_loss()
shift_invol = (Run(mg=20, g=G_OPEN / 1000).at_loss()
               - Run(mg=2, g=G_OPEN / 1000).at_loss())
assert shift_vol > 20 and abs(shift_invol) < 3

# Competition: integral solution against direct integration
deep = Run(g=G_DEEP)
for run in (ref, deep):
    def exhaustion(T):
        val = quad(lambda t: flux_gap(t) * np.exp(k_integral(t) / run.beta),
                   T0, T, epsabs=1e-15, epsrel=1e-9, limit=200)[0]
        return run.g / (run.beta * run.n0) * val - 1
    t_end = brentq(exhaustion, 400, 598)
    assert run.exhausted and abs(t_end - run.end) < 0.01
    assert abs(1 - evaporated(t_end, run) - run.decomposed) < 1e-5
assert m2.decomposed < ref.decomposed < m20.decomposed < deep.decomposed


# Time-dependent stability limit, checked by isothermal integration
def limit_temperature(t, alpha=0.01):
    return EA / (R * np.log(AD * t / -np.log(1 - alpha)))


def sealed_conversion(T, t):
    s = solve_ivp(lambda tau, n: -rate_constant(T) * t * n, (0, 1), [1.0],
                  rtol=1e-10, atol=1e-12)
    return 1 - s.y[0, -1]


t_min, t_long = limit_temperature(60.0), limit_temperature(3.6e6)
assert abs(sealed_conversion(t_min, 60.0) - 0.01) < 1e-7
assert abs(sealed_conversion(t_long, 3.6e6) - 0.01) < 1e-7
assert t_long < t5_ref < t_min
hold = sealed_conversion(t5_ref, 86400.0)


def show(label, value, unit, digits=1):
    print(f"{label}: {value:.{digits}f} {unit}")


print("MODEL INPUTS")
show("molar mass", M * 1e3, "g/mol", 0)
show("vaporization enthalpy", H / 1e3, "kJ/mol", 0)
show("boiling point at 1 bar", TB, "K", 0)
print(f"diffusivity at 300 K: {D300:.1e} m^2/s")
show("decomposition Ea", EA / 1e3, "kJ/mol", 0)
print(f"decomposition prefactor: {AD:.1e} 1/s")
show("residue fraction r", RES, "(mass fraction)")
show("open pan area/gap", G_OPEN * 1e3, "mm")
show("deep crucible area", AREA_DEEP * 1e6, "mm^2")
show("deep crucible gap", GAP_DEEP * 1e3, "mm")
show("deep crucible area/gap", G_DEEP * 1e3, "mm")
print("REFERENCE: 10 mg, 10 K/min, open pan")
show("T5, both processes", t5_ref, "K", 2)
show("T5, decomposition off", t5_evap, "K", 2)
show("vapour pressure at T5", P * vapour_ratio(t5_ref), "Pa", 0)
print(f"k at T5: {rate_constant(t5_ref):.2e} 1/s")
print(f"decomposed by T5: {100 * ref.sol(t5_ref)[1]:.2e} %")
show("end of evaporation, decomposition off", evap.end, "K")
show("T5, evaporation off", td10, "K")
print("HEATING RATE 2 -> 20 K/min, 10 mg")
print(f"evaporation only, T5: {te2:.1f} -> {te20:.1f} K")
print(f"evaporation only, tangent: {ev2.tangent():.1f} -> "
      f"{ev20.tangent():.1f} K")
print(f"decomposition only, T5: {td2:.1f} -> {td20:.1f} K")
print(f"decomposition only, tangent: {dec2.tangent():.1f} -> "
      f"{dec20.tangent():.1f} K")
show("apparent Ea of evaporation", e_app / 1e3, "kJ/mol")
show("same from formula", e_formula / 1e3, "kJ/mol")
print("SAMPLE MASS 2 -> 20 mg, 10 K/min")
show("T5 shift, volatile", shift_vol, "K")
show("T5 shift, 1000x less evaporation", shift_invol, "K", 2)
print("BOTH PROCESSES, 10 K/min")
for name, run in (("open 2 mg", m2), ("open 10 mg", ref),
                  ("open 20 mg", m20), ("deep 10 mg", deep)):
    print(f"{name}: T5 {run.at_loss():.1f} K, end {run.end:.1f} K")
    print(f"  decomposed {100 * run.decomposed:.2f} %, "
          f"residue {100 * RES * run.decomposed:.2f} %")
print("SEALED LIQUID")
show("decomposed in 24 h at open-pan T5", 100 * hold, "%")
show("1 % limit for 1 min", t_min, "K")
show("1 % limit for 1000 h", t_long, "K")
print("verified")
```

Running it gives:

```
MODEL INPUTS
molar mass: 400 g/mol
vaporization enthalpy: 70 kJ/mol
boiling point at 1 bar: 600 K
diffusivity at 300 K: 5.0e-06 m^2/s
decomposition Ea: 150 kJ/mol
decomposition prefactor: 1.0e+13 1/s
residue fraction r: 0.4 (mass fraction)
open pan area/gap: 10.0 mm
deep crucible area: 5.0 mm^2
deep crucible gap: 10.0 mm
deep crucible area/gap: 0.5 mm
REFERENCE: 10 mg, 10 K/min, open pan
T5, both processes: 430.87 K
T5, decomposition off: 430.96 K
vapour pressure at T5: 405 Pa
k at T5: 6.54e-06 1/s
decomposed by T5: 3.73e-02 %
end of evaporation, decomposition off: 497.3 K
T5, evaporation off: 491.4 K
HEATING RATE 2 -> 20 K/min, 10 mg
evaporation only, T5: 401.7 -> 444.8 K
evaporation only, tangent: 437.7 -> 488.7 K
decomposition only, T5: 471.8 -> 500.4 K
decomposition only, tangent: 479.5 -> 509.0 K
apparent Ea of evaporation: 72.8 kJ/mol
same from formula: 72.8 kJ/mol
SAMPLE MASS 2 -> 20 mg, 10 K/min
T5 shift, volatile: 42.8 K
T5 shift, 1000x less evaporation: 0.91 K
BOTH PROCESSES, 10 K/min
open 2 mg: T5 401.7 K, end 459.5 K
  decomposed 0.20 %, residue 0.08 %
open 10 mg: T5 430.9 K, end 496.2 K
  decomposed 4.26 %, residue 1.70 %
open 20 mg: T5 444.5 K, end 511.4 K
  decomposed 13.25 %, residue 5.30 %
deep 10 mg: T5 481.9 K, end 540.1 K
  decomposed 75.14 %, residue 30.06 %
SEALED LIQUID
decomposed in 24 h at open-pan T5: 43.2 %
1 % limit for 1 min: 467.0 K
1 % limit for 1000 h: 363.5 K
verified
```
